# When Flexural Phonons Make Mobility Depend on a Long-Wavelength Cutoff: a numerical check

```python
"""
Result under test: electrons in a sheet couple to the height h of flexural
phonons as g(q) = G q^s. A free sheet without mirror and inversion symmetry has
s = 2 (finite rates); a fixed perpendicular field F has s = 0, and then the
mobility of an infinite harmonic sheet vanishes with the cutoff:
    mobility = 15 sqrt(2 pi) sqrt(kappa sigma T / m) / F^2   (small tension).
Anharmonic stiffening, left out of this law, dominates at small tension and
raises the mobility well above it.
Symbols (atomic units inside): m band mass, kappa bending rigidity, sigma net
tension, rho mass per area, T temperature as an energy, k electron wave number,
q phonon wave number, theta scattering angle.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import roots_genlaguerre

pc = const.physical_constants
EV = 1 / pc["Hartree energy in eV"][0]
ANG = 1e-10 / pc["Bohr radius"][0]
FIELD_AU = pc["atomic unit of electric field"][0]
MOB = pc["atomic unit of velocity"][0] / FIELD_AU * 1e4   # cm2/Vs
PER_CM2 = (1e8 * ANG) ** 2                                # bohr^-2 to cm^-2

# Model inputs
temp_K, mass = 300.0, 0.5
kappa_eV, sigma_eV, rho_u, field_MV = 10.0, 0.002, 18.0, 0.5
curv_eVA, young_eV, r0_A, size_A, eta = 5.0, 8.0, 40.0, 10000.0, 0.8
T = temp_K * pc["Boltzmann constant in eV/K"][0] * EV
kappa = kappa_eV * EV
sigma = sigma_eV * EV / ANG**2
rho = rho_u * const.atomic_mass / const.m_e / ANG**2
F = field_MV * 1e8 / FIELD_AU
G2 = curv_eVA * EV * ANG
young = young_eV * EV / ANG**2
r0 = r0_A * ANG
q_size = 2 * np.pi / (size_A * ANG)
k_T = np.sqrt(2 * mass * T)
q_sigma = np.sqrt(sigma / kappa)


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b)


# ---- Lattice test: what power of q does the coupling have? ----
buckle = 0.4
angles = np.pi / 2 + 2 * np.pi * np.arange(3) / 3
near = np.c_[np.cos(angles), np.sin(angles)] / np.sqrt(3)
bonds = np.c_[near, -buckle * np.ones(3)]
units = bonds / np.linalg.norm(bonds, axis=1)[:, None]
second = np.array([[np.cos(a), np.sin(a), 0] for a in np.arange(6) * np.pi / 3])


def flexural_mode(q):
    """Lowest mode of a buckled honeycomb with central springs."""
    same = sum(np.outer(u, u) for u in units).astype(complex)
    same += sum(np.outer(v, v) * (1 - np.cos(q @ v[:2])) for v in second)
    cross = -sum(np.outer(u, u) * np.exp(1j * q @ d)
                 for u, d in zip(units, near))
    dyn = np.block([[same, cross], [cross.conj().T, same]])
    values, vectors = np.linalg.eigh(dyn)
    vec = vectors[:, 0]
    vec = vec / ((vec[2] + vec[5]) / 2)        # unit mean height
    return np.sqrt(values[0]), vec[:3], vec[3:]


def upper_state(k, stagger):
    """Upper band; equal second-neighbour hopping only shifts both bands."""
    hop = -np.sum(np.exp(1j * near @ k))
    matrix = np.array([[stagger, hop], [np.conj(hop), -stagger]])
    return np.linalg.eigh(matrix)[1][:, 1]


def lattice_coupling(q, e_a, e_b, hop_slope, field, stagger):
    k = np.array([0.9, 0.4])
    ab = ba = 0j
    for u, d in zip(units, near):
        phase = np.exp(1j * q @ d)
        ab -= hop_slope * (u @ (e_b * phase - e_a)) * np.exp(1j * k @ d)
        ba -= hop_slope * (u @ (e_b - e_a / phase)) * np.exp(-1j * k @ d)
    diagonal = []
    for e in (e_a, e_b):
        layer = sum((v @ e) * (np.exp(1j * q @ v[:2]) - 1)
                    * np.exp(1j * k @ v[:2]) for v in second)
        diagonal.append(field * e[2] - hop_slope * layer)
    change = np.array([[diagonal[0], ab], [ba, diagonal[1]]])
    return abs(upper_state(k + q, stagger).conj() @ change
               @ upper_state(k, stagger))


direction = np.array([np.cos(0.3), np.sin(0.3)])
vertical = np.array([0, 0, 1.0])
rows = []
for size in (0.01, 0.02):
    qv = size * direction
    freq, e_a, e_b = flexural_mode(qv)
    rows.append([freq, lattice_coupling(qv, e_a, e_b, 1.0, 0.0, 2.0),
                 lattice_coupling(qv, vertical, vertical, 1.0, 0.0, 2.0),
                 lattice_coupling(qv, e_a, e_b, 0.0, 1.0, 2.0),
                 lattice_coupling(qv, e_a, e_b, 1.0, 0.0, 0.0)])
lattice_powers = np.log2(np.array(rows[1]) / np.array(rows[0]))
assert np.all(abs(lattice_powers[:4] - [2, 2, 1, 0]) < 0.1), lattice_powers
assert lattice_powers[4] > 2.9, lattice_powers   # inversion removes q^2
close(rows[0][3], 1.0, 0.02)                  # field coupling tends to F


def stretch(height, amp):
    start = np.array([near[0][0], near[0][1], -height])
    return np.linalg.norm(start + amp * vertical) - np.linalg.norm(start)


planar_ratio = stretch(0, 2e-3) / stretch(0, 1e-3)
buckled_ratio = stretch(buckle, 2e-3) / stretch(buckle, 1e-3)
close(planar_ratio, 4, 0.01)                  # no first-order change
close(buckled_ratio, 2, 0.01)                 # first-order change

# ---- Golden rule with Bose factors and phonon energies kept ----
nodes, node_weights = np.polynomial.legendre.leggauss(300)


def golden(k, coupling, tension=0.0, spring=0.0, lo=1e-9, hi=np.pi,
           momentum=True):
    span = np.log(hi / lo)
    theta = np.exp(np.log(lo) + span * (nodes + 1) / 2)
    measure = 2 * theta * node_weights * span / 2     # both signs of theta
    half = np.sin(theta / 2) ** 2
    result = 0.0
    for sign in (1, -1):                              # emission, absorption
        delta = np.zeros_like(theta)                  # final minus initial k
        for _ in range(40):
            q = np.sqrt(delta**2 + 4 * k * (k + delta) * half)
            w = np.sqrt((kappa * q**4 + tension * q**2 + spring) / rho)
            final = np.sqrt(k**2 - 2 * mass * sign * w)
            delta = -2 * mass * sign * w / (k + final)
        slope = (4 * kappa * q**3 + 2 * tension * q) / (2 * rho * w)
        states = final / abs(final / mass
                             + sign * slope * (delta + 2 * k * half) / q)
        occupation = 1 / np.expm1(w / T) + (1 if sign == 1 else 0)
        part = states * coupling(q)**2 * occupation / (2 * rho * w) / (2 * np.pi)
        if momentum:
            part = part * (2 * half - delta / k * np.cos(theta))
        result += part
    return np.sum(measure * result)


def power(s, strength=1.0):
    return lambda q: strength * q**s


# Contribution of successive angle shells: growth exponent toward small q
growth = {}
for s in (0, 1, 2, eta / 2):
    for momentum in (False, True):
        outer = golden(k_T, power(s), lo=1e-3, hi=2e-3, momentum=momentum)
        inner = golden(k_T, power(s), lo=5e-4, hi=1e-3, momentum=momentum)
        growth[s, momentum] = np.log2(inner / outer)
        expected = (1 if momentum else 3) - 2 * s
        assert abs(growth[s, momentum] - expected) < 0.02

# Closed forms with a sharp cutoff angle
cut = 0.02
cot = 1 / np.tan(cut / 2)
base = mass * T / kappa
close(golden(k_T, power(1), lo=cut, momentum=False),
      base * cot / (2 * np.pi * k_T**2), 3e-3)
close(golden(k_T, power(1)), base / (2 * k_T**2), 3e-3)
close(golden(k_T, power(0), lo=cut, momentum=False),
      base * (cot + cot**3 / 3) / (8 * np.pi * k_T**4), 3e-3)
close(golden(k_T, power(0), lo=cut), base * cot / (4 * np.pi * k_T**4), 3e-3)
close(golden(k_T, power(2), momentum=False), base, 3e-3)
close(golden(k_T, power(2)), base, 3e-3)

# Boltzmann equation on a ring: total rate grows, current relaxation does not
ring = []
for count in (200, 400):
    grid = 2 * np.pi * np.arange(count) / count
    square = 4 * np.sin((grid[:, None] - grid) / 2) ** 2
    np.fill_diagonal(square, np.inf)
    jump = 2 * np.pi / count / square
    out_rate = jump.sum(axis=1)
    answer = np.linalg.lstsq(np.diag(out_rate) - jump, np.cos(grid), rcond=None)[0]
    ring.append((out_rate[0], 1 / answer[0]))
close(ring[1][0] / ring[0][0], 2, 0.01)
close(ring[1][1], np.pi, 0.01)

# Smooth cutoffs
rate_T = golden(k_T, power(0, F), tension=sigma)
close(rate_T, base * F**2 / (2 * k_T**2 * q_sigma
                            * np.sqrt(4 * k_T**2 + q_sigma**2)), 5e-3)
small = 2e-3 * k_T
lead = base / (2 * np.pi * k_T**3)
close(golden(k_T, power(0), spring=kappa * small**4),
      lead * np.pi / (2 * np.sqrt(2) * small), 0.01)
close(golden(k_T, lambda q: q / (q + small)), lead / small, 0.01)
tension_shells = [golden(k_T, power(0), tension=sigma, lo=a, hi=2 * a,
                         momentum=False) for a in (5e-4, 1e-3)]
tension_growth = np.log2(tension_shells[0] / tension_shells[1])
assert abs(tension_growth - 1) < 0.03          # total rate still diverges

# ---- Mobility of a nondegenerate gas ----
energy_x, energy_w = roots_genlaguerre(24, 1)


def mobility(coupling, tension):
    return sum(w / golden(k_T * np.sqrt(x), coupling, tension=tension)
               for x, w in zip(energy_x, energy_w)) / mass


def mobility_law(tension):
    return 15 * np.sqrt(2 * np.pi) * np.sqrt(kappa * tension * T / mass) / F**2


tensions = [sigma, sigma / 100, sigma / 10000]
field_mob = [mobility(power(0, F), t) for t in tensions]
close(field_mob[2], mobility_law(tensions[2]), 0.01)
curv_free = mobility(power(2, G2), 0.0)
close(curv_free, kappa / (mass**2 * T * G2**2), 5e-3)
curv_mob = mobility(power(2, G2), sigma)
both_plus = mobility(lambda q: F + G2 * q**2, sigma)
both_minus = mobility(lambda q: F - G2 * q**2, sigma)
polar_mob = mobility(lambda q: F / (1 + r0 * q), sigma)

# ---- Size of neglected effects ----
# One-loop stiffening integral, inner and outer parts of the momentum plane
phi = 2 * np.pi * (np.arange(8000) + 0.5) / 8000
gp, gw = np.polynomial.legendre.leggauss(40)
loop = 0.0
for u, w in zip((gp + 1) / 2, gw / 2):
    for p, jac in ((u, 1.0), (1 / u, 1 / u**2)):
        kernel = np.sin(phi)**4 / (1 + p * p + 2 * p * np.cos(phi))**2
        loop += w * jac * p * kernel.mean() * 2 * np.pi / (2 * np.pi)**2
close(loop, 3 / (16 * np.pi), 2e-3)
q_star = np.sqrt(loop * T * young / kappa**2)
stiff_mob = mobility(power(0, F), sigma + kappa * q_star**2)

height2 = quad(lambda y: T / (2 * np.pi * (kappa * np.exp(2 * y) + sigma)),
               np.log(q_size), np.log(1e3 * q_sigma), limit=200)[0]
close(height2, T / (4 * np.pi * sigma) * np.log(1 + (q_sigma / q_size)**2), 1e-3)
height = np.sqrt(height2)

alpha = r0 / (2 * np.pi)                       # in-plane polarizability


def tilt_energy(angle):
    along = np.array([np.cos(angle), np.sin(angle)])
    return -0.5 * alpha * (along @ np.array([0, F]))**2


softening = -(tilt_energy(1e-2) + tilt_energy(-1e-2) - 2 * tilt_energy(0)) / 1e-4
close(softening, alpha * F**2, 1e-3)
assert softening < sigma

# Free energy of a classical gas in a weak cosine potential
ripple = 0.02 * T
gas_energy = -T * np.log(np.mean(np.exp(-ripple * np.cos(phi) / T)))
close(gas_energy, -ripple**2 / (4 * T), 1e-3)
n_soft = T * sigma * q_size**2 / F**2
n_screen = T * q_sigma / (2 * np.pi)
total_T = golden(k_T, power(0, F), tension=sigma,
                 lo=2 * np.arcsin(q_size / (2 * k_T)), momentum=False)
phonon_top = np.sqrt((kappa * (2 * k_T)**4 + sigma * (2 * k_T)**2) / rho)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", temp_K, "K")
show("Thermal energy", T / EV, "eV")
show("Band mass", mass, "electron masses")
show("Bending rigidity", kappa_eV, "eV")
show("Net tension", sigma_eV, "eV/angstrom^2")
show("Mass density", rho_u, "u/angstrom^2")
show("Perpendicular field", field_MV, "MV/cm")
show("Curvature coupling", curv_eVA, "eV angstrom")
show("2D Young modulus", young_eV, "eV/angstrom^2")
show("In-plane polarization length", r0_A, "angstrom")
show("Sheet size", size_A, "angstrom")
show("Lattice: power of q in phonon frequency", lattice_powers[0])
show("Lattice: power in coupling, no inversion", lattice_powers[1])
show("Lattice: power in coupling, with inversion", lattice_powers[4])
show("Lattice: power in coupling, vertical motion only", lattice_powers[2])
show("Lattice: power in coupling, fixed field", abs(round(lattice_powers[3], 4)))
for s in (0, 1, 2):
    print(f"Shell growth exponent, s={s}: total {growth[s, False]:.3f}, "
          f"momentum {growth[s, True]:.3f}")
show("Assumed stiffening exponent eta", eta)
show("Momentum shell growth, s=0, stiffened", growth[eta / 2, True])
show("Total-rate shell growth, s=0, with tension", tension_growth)
show("Thermal wave number", k_T * ANG, "1/angstrom")
show("Tension wave number", q_sigma * ANG, "1/angstrom")
for t, mu in zip(tensions, field_mob):
    print(f"Harmonic field-limited mobility at tension {t / EV * ANG**2:.1e} "
          f"eV/angstrom^2: {mu * MOB:.4g} cm2/Vs (law {mobility_law(t) * MOB:.4g})")
show("Curvature-limited mobility, no tension", curv_free * MOB, "cm2/Vs")
show("Curvature-limited mobility, with tension", curv_mob * MOB, "cm2/Vs")
show("Both couplings, bare field, same sign", both_plus * MOB, "cm2/Vs")
show("Both couplings, bare field, opposite sign", both_minus * MOB, "cm2/Vs")
show("Field-limited, with in-sheet polarization", polar_mob * MOB, "cm2/Vs")
show("Anharmonic wave number", q_star * ANG, "1/angstrom")
show("Field-limited, one-loop stiffening (overestimate: loop omits tension)", stiff_mob * MOB, "cm2/Vs")
show("Rms height", height / ANG, "angstrom")
show("Rms field potential / thermal energy", F * height / T)
show("Momentum broadening / thermal energy", rate_T / T)
show("Total-rate broadening / thermal energy", total_T / T)
show("Largest phonon energy / thermal energy", phonon_top / T)
show("Field softening of tension, upper bound", softening / EV * ANG**2,
     "eV/angstrom^2")
show("Density where mean-field screening and tension wave numbers match", n_screen * PER_CM2, "cm^-2")
show("Density where unscreened carriers unbalance sheet", n_soft * PER_CM2, "cm^-2")
print("no test failed")
```

Output:

```
Temperature: 300 K
Thermal energy: 0.02585 eV
Band mass: 0.5 electron masses
Bending rigidity: 10 eV
Net tension: 0.002 eV/angstrom^2
Mass density: 18 u/angstrom^2
Perpendicular field: 0.5 MV/cm
Curvature coupling: 5 eV angstrom
2D Young modulus: 8 eV/angstrom^2
In-plane polarization length: 40 angstrom
Sheet size: 1e+04 angstrom
Lattice: power of q in phonon frequency: 2
Lattice: power in coupling, no inversion: 1.993
Lattice: power in coupling, with inversion: 2.974
Lattice: power in coupling, vertical motion only: 1.014
Lattice: power in coupling, fixed field: 0
Shell growth exponent, s=0: total 3.000, momentum 1.000
Shell growth exponent, s=1: total 1.000, momentum -1.000
Shell growth exponent, s=2: total -1.000, momentum -3.000
Assumed stiffening exponent eta: 0.8
Momentum shell growth, s=0, stiffened: 0.2
Total-rate shell growth, s=0, with tension: 1
Thermal wave number: 0.05825 1/angstrom
Tension wave number: 0.01414 1/angstrom
Harmonic field-limited mobility at tension 2.0e-03 eV/angstrom^2: 2.034e+04 cm2/Vs (law 2.028e+04)
Harmonic field-limited mobility at tension 2.0e-05 eV/angstrom^2: 2028 cm2/Vs (law 2028)
Harmonic field-limited mobility at tension 2.0e-07 eV/angstrom^2: 202.8 cm2/Vs (law 202.8)
Curvature-limited mobility, no tension: 546.1 cm2/Vs
Curvature-limited mobility, with tension: 559.7 cm2/Vs
Both couplings, bare field, same sign: 436.9 cm2/Vs
Both couplings, bare field, opposite sign: 643.1 cm2/Vs
Field-limited, with in-sheet polarization: 4.723e+04 cm2/Vs
Anharmonic wave number: 0.01111 1/angstrom
Field-limited, one-loop stiffening (overestimate: loop omits tension): 2.591e+04 cm2/Vs
Rms height: 2.531 angstrom
Rms field potential / thermal energy: 0.4896
Momentum broadening / thermal energy: 0.01457
Total-rate broadening / thermal energy: 6.654
Largest phonon energy / thermal energy: 0.02548
Field softening of tension, upper bound: 1.105e-05 eV/angstrom^2
Density where mean-field screening and tension wave numbers match: 4.041e+10 cm^-2
Density where unscreened carriers unbalance sheet: 8.165e+09 cm^-2
no test failed
```
